# Why frozen-core CCSD(T) gives good bond lengths for N2 and CO: a numerical check

```python
"""Why frozen-core CCSD(T) bond lengths of N2 and CO are good.

Result under test: to first order, an energy increment W(r) moves a bond by
-W'(r)/k. In N2 and CO, valence correlation has W' < 0 (longer bond); basis
extension and core correlation have W' > 0 (shorter bond). The two omissions of frozen-core CCSD(T) in a
finite basis therefore add: both leave the bond too long.
r: bond length (pm); energies: mEh; k: second derivative (mEh/pm^2).
fc: 1s orbitals uncorrelated; ae: all electrons correlated.
DZ, TZ, QZ: cc-pVDZ, cc-pVTZ, cc-pVQZ. QZ and core shifts are MP2 increments.
The core shift is a triple-zeta value, not a converged one: for CO, cc-pCVQZ
makes it about 0.05 pm larger in size. The ae limit and the errors against it
are uncertain by at least that much, so the sign of the small CCSD/TZ error
in CO is not established.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq
from pyscf import gto, scf, mp, cc
from pyscf.df.addons import aug_etb

BOHR_PM = physical_constants["Bohr radius"][0] * 1e12
STEP = 1.5
HF_OFFSETS = STEP * np.array([-3, -1, 0, 1, 2])
METHODS = ("MP2", "CCSD", "CCSD(T)")


def molecule(pair, r, basis):
    atoms = [(pair[0], (0, 0, 0)), (pair[1], (0, 0, r / 100))]
    return gto.M(atom=atoms, basis=basis, verbose=0)


def fitted(pair, r, basis, frozen=(), core_basis=False):
    """Density-fitted HF energy, then MP2 correlation energies."""
    mol = molecule(pair, r, basis)
    aux = aug_etb(mol) if core_basis else None
    mf = scf.RHF(mol).density_fit(auxbasis=aux)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    corr = [float(mp.MP2(mf, frozen=n).kernel()[0]) for n in frozen]
    return 1e3 * np.array([mf.e_tot] + corr)


def coupled(pair, r, basis, frozen=2, triples=True):
    """Conventional integrals: solver, HF energy, correlation energies."""
    mf = scf.RHF(molecule(pair, r, basis))
    mf.conv_tol = 1e-10
    mf.kernel()
    solver = cc.CCSD(mf, frozen=frozen)
    solver.conv_tol = 1e-8
    eris = solver.ao2mo()
    e_mp2, t1, t2 = solver.init_amps(eris)
    solver.kernel(t1, t2, eris)
    assert mf.converged and solver.converged
    e_t = solver.ccsd_t(eris=eris) if triples else 0.0
    corr = np.array([e_mp2, solver.e_corr, solver.e_corr + e_t], dtype=float)
    return solver, 1e3 * mf.e_tot, 1e3 * corr


def curve(x, y):
    y = np.asarray(y)
    return np.poly1d(np.polyfit(x, y - y[0], len(x) - 1))


def minimum(energy):
    return brentq(energy.deriv(), -6.0, 5.0)


def slope(minus, plus):
    return (plus - minus) / (2 * STEP)


def find_core_family():
    for family in ("cc-pCV", "cc-pwCV"):
        try:
            for size in ("DZ", "TZ"):
                for element in ("N", "C", "O"):
                    gto.basis.load(family + size, element)
            return family
        except Exception:
            continue
    raise RuntimeError("no core-valence basis available")


CORE = find_core_family()
table = {}


def note(label, unit, value, digits=3):
    table.setdefault((label, unit, digits), []).append(float(value))


checks = []
for name, pair, center in (("N2", "NN", 110.4), ("CO", "CO", 113.6)):
    # Double-zeta curves and natural occupations of the pi* pair
    hf_dz = curve(HF_OFFSETS, [fitted(pair, center + x, "cc-pvdz")[0]
                               for x in HF_OFFSETS])
    runs = [coupled(pair, center + x, "cc-pvdz") for x in (-STEP, 0, STEP)]
    corr_dz = np.array([run[2] for run in runs])
    w_dz = [curve([-STEP, 0, STEP], corr_dz[:, m]) for m in range(3)]
    x_dz = [minimum(hf_dz + w) for w in w_dz]
    pi_star = []
    for run in (runs[0], runs[2]):
        occ = np.sort(np.linalg.eigvalsh(run[0].make_rdm1()))[::-1]
        assert abs(occ[7] - occ[8]) < 1e-4
        pi_star.append(occ[7] + occ[8])
    assert pi_star[1] > pi_star[0]

    # Triple-zeta curves: correlation slope from TZ, curvature from DZ
    tz = np.array([fitted(pair, center + x, "cc-pvtz",
                          (2,) if abs(x) < 2 else ())[[0, -1]]
                   for x in HF_OFFSETS])
    hf_tz = curve(HF_OFFSETS, tz[:, 0])
    cc_minus = coupled(pair, center - STEP, "cc-pvtz")[2]
    cc_plus = coupled(pair, center + STEP, "cc-pvtz")[2]
    s_tz = slope(cc_minus, cc_plus)
    total = [hf_tz + np.poly1d([w_dz[m].deriv(2)(0) / 2, s_tz[m], 0])
             for m in range(3)]
    x_hf = minimum(hf_tz)
    x_tz = [minimum(e) for e in total]
    k = total[2].deriv(2)(x_tz[2])
    assert s_tz[2] < 0 and x_hf < x_tz[1] < x_tz[2]

    # Density fitting and transfer of the correlation curvature
    assert abs(slope(tz[1, 1], tz[3, 1]) - s_tz[0]) / k < 0.02
    curv_tz = (tz[1, 1] + tz[3, 1] - 2 * tz[2, 1]) / STEP**2
    curvature_gap = (curv_tz - w_dz[0].deriv(2)(0)) / k
    assert abs(curvature_gap) < 0.05

    # Linear shift formula and MP2 transfer, tested on DZ -> TZ
    actual = x_tz[2] - x_dz[2]
    at_dz = hf_dz + w_dz[2]
    linear = -(total[2] - at_dz).deriv()(x_tz[2]) / k
    mp2_shift = x_tz[0] - x_dz[0]
    assert abs(linear / actual - 1) < 0.15
    assert abs(mp2_shift / actual - 1) < 0.20

    # Basis extension TZ -> QZ and the remaining correlation increment
    qz = [fitted(pair, center + x, "cc-pvqz", (2,)) for x in (-STEP, STEP)]
    s_basis = slope(qz[0] - tz[1], qz[1] - tz[3])
    d_hf, d_corr = -s_basis / k
    d_rest = d_corr * 27 / (64 - 27)
    gain = qz[1][1] - tz[3, 1]
    law = (tz[3, 1] - corr_dz[2, 0]) * (1/27 - 1/64) / (1/8 - 1/27)
    assert 0.5 < gain / law < 2.0
    assert s_basis.sum() > 0 and d_rest < 0

    # Core correlation
    cv = [fitted(pair, center + x, CORE + "TZ", (2, 0), True)
          for x in (-STEP, STEP)]
    s_core = slope(cv[0][2] - cv[0][1], cv[1][2] - cv[1][1])
    d_core = -s_core / k
    assert s_core > 0

    if name == "N2":
        # Analytic CCSD gradient at the predicted CCSD/DZ minimum
        solver = coupled(pair, center + x_dz[1], "cc-pvdz", triples=False)[0]
        force = solver.nuc_grad_method().kernel()[1, 2] * 1e3 / BOHR_PM
        miss_ccsd = force / k
        # Separate CCSD(T) energies about the predicted CCSD(T)/DZ minimum
        near = []
        for x in (-2, -1, 1, 2):
            _, e_hf, corr = coupled(pair, center + x_dz[2] + x, "cc-pvdz")
            near.append(e_hf + corr[2])
        miss_t = (near[0] - 8*near[1] + 8*near[2] - near[3]) / 12 / k
        assert abs(miss_ccsd) < 0.02 and abs(miss_t) < 0.02
        # Core shift: MP2 against CCSD(T), fitted against conventional
        core_w, core_fit = [], []
        for x in (-STEP, STEP):
            ae = coupled(pair, center + x, CORE + "DZ", 0)[2]
            fc = coupled(pair, center + x, CORE + "DZ", 2)[2]
            core_w.append(ae - fc)
            fit = fitted(pair, center + x, CORE + "DZ", (2, 0), True)
            core_fit.append(fit[2] - fit[1])
        core_dz = -slope(*core_w) / k
        fit_dz = -slope(*core_fit) / k
        assert core_dz[0] < 0 and core_dz[2] < 0
        assert abs(core_dz[0] - core_dz[2]) < 0.08
        assert abs(fit_dz - core_dz[0]) < 0.01
        checks = [("CCSD/DZ minimum error, analytic gradient", miss_ccsd),
                  ("CCSD(T)/DZ minimum error, separate energies", miss_t),
                  ("core shift, MP2/" + CORE + "DZ", core_dz[0]),
                  ("core shift, CCSD(T)/" + CORE + "DZ", core_dz[2])]

    r_tz = center + x_tz[2]
    r_qz = r_tz + d_hf + d_corr
    r_fc = r_qz + d_rest
    r_ae = r_fc + d_core
    error_ccsd = center + x_tz[1] - r_ae
    assert r_tz > r_qz > r_fc > r_ae
    assert abs(error_ccsd) < r_tz - r_ae

    note("grid center", "pm", center, 1)
    note("r_e HF/TZ", "pm", center + x_hf, 2)
    for m, method in enumerate(METHODS):
        note("r_e fc-" + method + "/DZ", "pm", center + x_dz[m], 2)
        note("r_e fc-" + method + "/TZ", "pm", center + x_tz[m], 2)
    note("k, fc-CCSD(T)/TZ", "mEh/pm^2", k, 4)
    note("correlation slope, CCSD(T)/TZ", "mEh/pm", s_tz[2])
    note("lengthening HF to CCSD(T), TZ", "pm", x_tz[2] - x_hf, 2)
    note("lengthening by (T), TZ", "pm", x_tz[2] - x_tz[1], 2)
    note("pi* occupation at center - step", "electrons", pi_star[0], 4)
    note("pi* occupation at center + step", "electrons", pi_star[1], 4)
    note("DZ to TZ shift, CCSD(T)", "pm", actual, 2)
    note("DZ to TZ shift, linear formula", "pm", linear, 2)
    note("DZ to TZ shift, MP2", "pm", mp2_shift, 2)
    note("MP2 curvature change DZ to TZ, over k", "1", curvature_gap, 4)
    note("TZ to QZ slope, HF part", "mEh/pm", s_basis[0], 4)
    note("TZ to QZ slope, MP2 correlation part", "mEh/pm", s_basis[1], 4)
    note("core-correlation slope, MP2/" + CORE + "TZ", "mEh/pm", s_core, 4)
    note("TZ to QZ shift, HF part", "pm", d_hf)
    note("TZ to QZ shift, correlation part", "pm", d_corr)
    note("QZ to limit shift, estimate", "pm", d_rest)
    note("core-correlation shift", "pm", d_core)
    note("TZ to QZ MP2 gain: computed / X^-3 law", "1", gain / law, 2)
    note("r_e fc-CCSD(T)/QZ, composite", "pm", r_qz, 2)
    note("r_e fc-CCSD(T) limit, estimate", "pm", r_fc, 2)
    note("r_e ae-CCSD(T) limit, estimate", "pm", r_ae, 2)
    note("error fc-CCSD(T)/TZ against ae limit", "pm", r_tz - r_ae, 2)
    note("error fc-CCSD(T)/QZ against ae limit", "pm", r_qz - r_ae, 2)
    note("error fc-CCSD/TZ against ae limit", "pm", error_ccsd, 2)

print(f"grid step: {STEP} pm; columns below: N2, CO")
for (label, unit, digits), (n2, co) in table.items():
    print(f"{label} [{unit}]: {n2:.{digits}f}, {co:.{digits}f}")
for label, value in checks:
    print(f"N2 check, {label} [pm]: {value:.4f}")
print("verified")
```

Output:

```
grid step: 1.5 pm; columns below: N2, CO
grid center [pm]: 110.4, 113.6
r_e HF/TZ [pm]: 106.72, 110.45
r_e fc-MP2/DZ [pm]: 112.97, 114.72
r_e fc-MP2/TZ [pm]: 111.36, 113.86
r_e fc-CCSD/DZ [pm]: 111.27, 113.84
r_e fc-CCSD/TZ [pm]: 109.69, 112.89
r_e fc-CCSD(T)/DZ [pm]: 111.89, 114.46
r_e fc-CCSD(T)/TZ [pm]: 110.39, 113.58
k, fc-CCSD(T)/TZ [mEh/pm^2]: 0.5283, 0.4331
correlation slope, CCSD(T)/TZ [mEh/pm]: -2.292, -1.534
lengthening HF to CCSD(T), TZ [pm]: 3.66, 3.13
lengthening by (T), TZ [pm]: 0.70, 0.69
pi* occupation at center - step [electrons]: 0.1249, 0.1067
pi* occupation at center + step [electrons]: 0.1334, 0.1113
DZ to TZ shift, CCSD(T) [pm]: -1.50, -0.88
DZ to TZ shift, linear formula [pm]: -1.55, -0.90
DZ to TZ shift, MP2 [pm]: -1.61, -0.86
MP2 curvature change DZ to TZ, over k [1]: -0.0140, -0.0083
TZ to QZ slope, HF part [mEh/pm]: 0.0859, 0.1129
TZ to QZ slope, MP2 correlation part [mEh/pm]: 0.0707, 0.0510
core-correlation slope, MP2/cc-pCVTZ [mEh/pm]: 0.0918, 0.0772
TZ to QZ shift, HF part [pm]: -0.163, -0.261
TZ to QZ shift, correlation part [pm]: -0.134, -0.118
QZ to limit shift, estimate [pm]: -0.098, -0.086
core-correlation shift [pm]: -0.174, -0.178
TZ to QZ MP2 gain: computed / X^-3 law [1]: 1.51, 1.53
r_e fc-CCSD(T)/QZ, composite [pm]: 110.09, 113.20
r_e fc-CCSD(T) limit, estimate [pm]: 109.99, 113.12
r_e ae-CCSD(T) limit, estimate [pm]: 109.82, 112.94
error fc-CCSD(T)/TZ against ae limit [pm]: 0.57, 0.64
error fc-CCSD(T)/QZ against ae limit [pm]: 0.27, 0.26
error fc-CCSD/TZ against ae limit [pm]: -0.13, -0.05
N2 check, CCSD/DZ minimum error, analytic gradient [pm]: -0.0070
N2 check, CCSD(T)/DZ minimum error, separate energies [pm]: -0.0070
N2 check, core shift, MP2/cc-pCVDZ [pm]: -0.0547
N2 check, core shift, CCSD(T)/cc-pCVDZ [pm]: -0.0550
verified
```
